# Passivity and the Sum of Longitudinal Dampings in Factorised Infrared Permittivity: verification in Python

```python
"""
Result under test: if the factorised infrared permittivity
    eps(w) = eps_inf * prod_j (wL_j^2 - w^2 - i gL_j w)/(wT_j^2 - w^2 - i gT_j w)
is passive (Im eps >= 0 for every w > 0, time factor exp(-i w t)), then
    excess = sum(gL) - sum(gT) >= 0.
w: frequency; wT, gT: transverse frequencies and dampings; wL, gL: longitudinal
ones; eps_inf: permittivity above the phonons. All of these frequencies are
wavenumbers in 1/cm. A Lorentz sum eps_inf + sum S_j/(wT_j^2 - w^2 - i gT_j w)
supplies a passive reference set. The example uses round model parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def factorised(w, eps_inf, wT, gT, wL, gL):
    w = np.asarray(w, dtype=float)[..., None]
    top = wL**2 - w**2 - 1j * gL * w
    bottom = wT**2 - w**2 - 1j * gT * w
    return eps_inf * np.prod(top / bottom, axis=-1)


def lorentz_sum(w, eps_inf, wT, gT, strength):
    w = np.asarray(w, dtype=float)[..., None]
    return eps_inf + np.sum(strength / (wT**2 - w**2 - 1j * gT * w), axis=-1)


def longitudinal_from_lorentz(eps_inf, wT, gT, strength):
    """Zeros of the Lorentz sum, in the variable s = -i w (real polynomial)."""
    factors = [np.array([1.0, g, t**2]) for t, g in zip(wT, gT)]
    numerator = np.array([eps_inf])
    for f in factors:
        numerator = np.polymul(numerator, f)
    for j, s_j in enumerate(strength):
        term = np.array([s_j])
        for k, f in enumerate(factors):
            if k != j:
                term = np.polymul(term, f)
        numerator = np.polyadd(numerator, term)
    zeros = np.roots(numerator)
    zeros = zeros[zeros.imag > 0]
    assert len(zeros) == len(wT)
    zeros = zeros[np.argsort(abs(zeros))]
    return abs(zeros), -2 * zeros.real


SCALE = 1000.0  # 1/cm, keeps polynomial coefficients near unity


def loss_polynomial(wT, gT, wL, gL):
    """Polynomial in (w/SCALE)^2 that has the sign of Im eps for w > 0."""
    product = np.array([1.0 + 0j])
    for t, a, l, b in zip(wT, gT, wL, gL):
        product = np.polymul(product, [-1, -1j * b / SCALE, (l / SCALE)**2])
        product = np.polymul(product, [-1, 1j * a / SCALE, (t / SCALE)**2])
    assert np.max(abs(product.imag[0::2])) < 1e-12
    return product.imag[1::2]


def sign_changes(coefficients):
    r = np.roots(coefficients)
    real_positive = (abs(r.imag) < 1e-9 * abs(r)) & (r.real > 0)
    return SCALE * np.sqrt(r[real_positive].real)


def integrate(f, edges):
    return sum(quad(f, a, b, limit=400)[0] for a, b in zip(edges[:-1], edges[1:]))


# ---- symbolic expansion at high frequency, u = 1/w, two modes ----
u = sp.symbols('u')
a1, a2, b1, b2, t1, t2, l1, l2 = sp.symbols('a1 a2 b1 b2 t1 t2 l1 l2', positive=True)


def symbolic_factor(l, b, t, a):
    return (l**2 - 1/u**2 - sp.I*b/u) / (t**2 - 1/u**2 - sp.I*a/u)


ratio = sp.cancel(symbolic_factor(l1, b1, t1, a1)) * sp.cancel(symbolic_factor(l2, b2, t2, a2))
first = sp.diff(ratio, u).subs(u, 0)
second = sp.expand(sp.simplify(sp.diff(ratio, u, 2).subs(u, 0) / 2))
assert sp.simplify(first - sp.I * (b1 + b2 - a1 - a2)) == 0
assert sp.simplify(sp.im(second)) == 0
log_factor = sp.log(1 + sp.I*b1*u - l1**2*u**2)
third = sp.diff(log_factor, u, 3).subs(u, 0) / 6
assert sp.simplify(third - sp.I * (b1*l1**2 - b1**3/3)) == 0

# ---- example: passive reference set and its two variants ----
eps_inf = 4.0
wT = np.array([250.0, 350.0, 500.0])
gT = np.array([15.0, 30.0, 50.0])
step_eps = np.array([5.0, 5.0, 2.0])
strength = step_eps * wT**2
wL, gL = longitudinal_from_lorentz(eps_inf, wT, gT, strength)
change = 5.0
gL_up = gL + np.array([0, 0, change])
gL_down = gL - np.array([0, 0, change])
variants = {'reference': gL, 'raised': gL_up, 'lowered': gL_down}

grid = np.geomspace(1.0, 1e5, 20001)
reference = lorentz_sum(grid, eps_inf, wT, gT, strength)
assert np.allclose(factorised(grid, eps_inf, wT, gT, wL, gL), reference, rtol=1e-8)
assert abs(gL.sum() - gT.sum()) < 1e-6      # Lorentz sums have zero excess
assert np.any(gL < gT)                       # yet single modes may have gL < gT

# ---- high-frequency limit, initial response and sum rule ----
edges = [0, 200, 250, 300, 350, 425, 500, 600, 750, 1000, 3000]
limit_w, sum_rule, jump = {}, {}, {}
for name, g in variants.items():
    excess = g.sum() - gT.sum()

    def eps(w, g=g):
        return factorised(w, eps_inf, wT, gT, wL, g)

    limit_w[name] = 1e6 * float(eps(1e6).imag)
    assert abs(limit_w[name] - eps_inf * excess) < 1e-3
    low = integrate(lambda w: float(eps(w).real) - eps_inf, edges)
    high = quad(lambda v: (float(eps(1/v).real) - eps_inf) / v**2, 0, 1/3000, limit=400)[0]
    sum_rule[name] = 2 / np.pi * (low + high)
    assert abs(sum_rule[name] - eps_inf * excess) < 1e-3
    # impulse response at t = 0+ is the sum of the residues at the poles
    top, bottom = np.array([eps_inf]), np.array([1.0])
    for t, a, l, b in zip(wT, gT, wL, g):
        top = np.polymul(top, [1, b/SCALE, (l/SCALE)**2])
        bottom = np.polymul(bottom, [1, a/SCALE, (t/SCALE)**2])
    poles = np.roots(bottom)
    residues = np.polyval(top, poles) / np.polyval(np.polyder(bottom), poles)
    jump[name] = SCALE * residues.sum().real
    assert abs(jump[name] - eps_inf * excess) < 1e-5
    slope = float(eps(0.01).imag / eps(0.01).real) / 0.01
    assert abs(slope / (np.sum(gT/wT**2) - np.sum(g/wL**2)) - 1) < 1e-4

# ---- oscillator-strength integral: finite for zero excess, else linear growth ----
far = edges + [10000, 100000]
f_sum = integrate(lambda w: w * float(lorentz_sum(w, eps_inf, wT, gT, strength).imag), far)
assert abs(f_sum / (np.pi / 2 * strength.sum()) - 1) < 1e-3
growth = quad(lambda w: w * float(factorised(w, eps_inf, wT, gT, wL, gL_up).imag), 1e5, 2e5)[0] / 1e5
assert abs(growth / (eps_inf * change) - 1) < 1e-3

# ---- sign of the loss: raised set passive, lowered set active above a crossover ----
poly_up = loss_polynomial(wT, gT, wL, gL_up)
poly_down = loss_polynomial(wT, gT, wL, gL_down)
assert abs(poly_up[0] * SCALE - change) < 1e-6
assert abs(poly_down[0] * SCALE + change) < 1e-6
assert len(sign_changes(poly_up)) == 0
assert np.all(factorised(grid, eps_inf, wT, gT, wL, gL_up).imag > 0)
crossings = sign_changes(poly_down)
assert len(crossings) == 1
crossover = crossings[0]


def loss_with_deficit(w, deficit):
    g = gL - np.array([0, 0, deficit])
    return float(factorised(w, eps_inf, wT, gT, wL, g).imag)


def direct_crossover(deficit):
    return brentq(lambda w: loss_with_deficit(w, deficit), wL[-1], 1e6, xtol=1e-8)


assert abs(direct_crossover(change) / crossover - 1) < 1e-7
loss_down = factorised(grid, eps_inf, wT, gT, wL, gL_down).imag
assert np.all(loss_down[grid < 0.999 * crossover] > 0)
assert np.all(loss_down[grid > 1.001 * crossover] < 0)

# ---- next coefficient of the phase and the crossover law for small deficits ----
B = np.sum(gL*wL**2 - gL**3/3) - np.sum(gT*wT**2 - gT**3/3)
assert abs(B / (np.sum(strength * gT) / eps_inf) - 1) < 1e-6
estimate = np.sqrt(B / change)
small = 0.05
small_exact, small_estimate = direct_crossover(small), np.sqrt(B / small)
assert abs(small_exact / small_estimate - 1) < 1e-2
allowed = {}
for cutoff in (2000.0, 8000.0):
    allowed[cutoff] = brentq(lambda d: loss_with_deficit(cutoff, d), 0.0, gL[-1])
assert abs(allowed[8000.0] / (B / 8000.0**2) - 1) < 3e-2

# ---- one mode: passive exactly for 1 <= gL/gT <= (wL/wT)^2 ----
one_T, one_L, one_g = np.array([500.0]), np.array([650.0]), np.array([20.0])
upper_ratio = float((one_L[0] / one_T[0])**2)
for r in (0.9, 1.1, 1.6, 1.8):
    loss = factorised(grid, eps_inf, one_T, one_g, one_L, r * one_g).imag
    assert bool(np.all(loss >= 0)) == (1 <= r <= upper_ratio)

# ---- random search for a passive two-mode set with negative excess ----
rng = np.random.default_rng(7)
wide = np.geomspace(1.0, 1e7, 1500)
trials, passive_count, positive_but_active = 2000, 0, 0
for _ in range(trials):
    gt, gl = rng.uniform(10, 60, 2), rng.uniform(10, 60, 2)
    loss = factorised(wide, eps_inf, np.array([250.0, 450.0]), gt,
                      np.array([350.0, 650.0]), gl).imag
    if np.all(loss >= 0):
        passive_count += 1
        assert gl.sum() >= gt.sum()
    elif gl.sum() > gt.sum():
        positive_but_active += 1
assert passive_count > 20 and positive_but_active > 0

# ---- false gain of a thin film on silicon, normal incidence ----
thickness = 5e-9     # m
n_si = 3.42          # rough infrared index of silicon


def film_absorptance(w, eps_film):
    k0 = 2 * np.pi * w * 100
    n = np.sqrt(complex(eps_film))
    phase = k0 * n * thickness
    e = np.cos(phase) - 1j * np.sin(phase) * n_si / n
    h = n_si * np.cos(phase) - 1j * n * np.sin(phase)
    return 1 - abs((e - h) / (e + h))**2 - n_si * abs(2 / (e + h))**2


i_min = np.argmin(loss_down)
w_gain, worst_loss = grid[i_min], loss_down[i_min]
gain_film = film_absorptance(w_gain, factorised(w_gain, eps_inf, wT, gT, wL, gL_down))
thin_formula = 4 * 2*np.pi*w_gain*100 * thickness * worst_loss / (1 + n_si)**2
assert gain_film < 0 and abs(gain_film / thin_formula - 1) < 0.02
peak_film = film_absorptance(wT[-1], factorised(wT[-1], eps_inf, wT, gT, wL, gL_down))

# ---- neglected effects, sized for the example ----
to_meV = const.h * const.c * 100 / const.e * 1000
gap_eV = 6.0
electronic = (eps_inf - 1) * (crossover * to_meV / 1000 / gap_eV)**2
doping, mobility, mass, wafer = 1e21, 0.14, 0.26 * const.m_e, 5e-4   # SI
omega = 2 * np.pi * const.c * w_gain * 100
alpha = doping * const.e**3 / (mass**2 * omega**2 * const.epsilon_0 * const.c * n_si * mobility)
carrier_loss = 1 - np.exp(-alpha * wafer)
assert carrier_loss > abs(gain_film)


def decay_factor(temperature):
    x = const.h * const.c * 100 * wT / (4 * const.k * temperature)
    return 1 / np.tanh(x)


gT_hot = gT * decay_factor(400.0) / decay_factor(300.0)
wL_hot, gL_hot = longitudinal_from_lorentz(eps_inf, wT, gT_hot, strength)
assert abs(gL_hot.sum() - gT_hot.sum()) < 1e-6
gL_hot_down = gL_hot - np.array([0, 0, change])
hot_crossings = sign_changes(loss_polynomial(wT, gT_hot, wL_hot, gL_hot_down))
assert len(hot_crossings) == 1


def row(values, digits=3):
    return ' '.join(f'{v:.{digits}f}' for v in values)


print('eps_inf, static permittivity:', eps_inf, round(eps_inf + step_eps.sum(), 3))
print('transverse frequencies (1/cm):', row(wT, 1))
print('transverse dampings (1/cm):', row(gT, 1))
print('Lorentz permittivity steps:', row(step_eps, 1))
print('longitudinal frequencies (1/cm):', row(wL))
print('longitudinal dampings, reference (1/cm):', row(gL))
print(f'sum of transverse dampings (1/cm): {gT.sum():.3f}')
for name, g in variants.items():
    print(f'{name}: sum of longitudinal dampings (1/cm): {g.sum():.3f}')
    print(f'{name}: w*Im eps at w = 1e6/cm (1/cm): {limit_w[name]:.3f}')
    print(f'{name}: (2/pi) int Re(eps-eps_inf) dw (1/cm): {sum_rule[name]:.3f}')
    print(f'{name}: impulse response at t=0+ (1/cm): {jump[name]:.3f}')
print(f'int w Im eps dw, reference, to 1e5/cm (1/cm^2): {f_sum:.4e}')
print(f'(pi/2) sum of strengths (1/cm^2): {np.pi/2*strength.sum():.4e}')
print(f'raised: growth of that integral per cutoff (1/cm): {growth:.3f}')
print(f'phase coefficient B (1/cm^3): {B:.4e}')
print(f'change of top longitudinal damping (1/cm): {change:.1f}')
print(f'lowered: gain above (1/cm): {crossover:.1f}')
print(f'lowered: gain above (meV): {crossover*to_meV:.1f}')
print(f'lowered: estimate sqrt(B/deficit) (1/cm): {estimate:.1f}')
print(f'deficit {small}/cm: crossover, estimate (1/cm): {small_exact:.1f} {small_estimate:.1f}')
for cutoff, d in allowed.items():
    print(f'deficit allowed by data to {cutoff:.0f}/cm (1/cm): {d:.3f}')
    print(f'  same, estimate B/cutoff^2 (1/cm): {B/cutoff**2:.3f}')
print(f'one mode 500/650 per cm: largest passive gL/gT: {upper_ratio:.3f}')
print('random sets, passive sets:', trials, passive_count)
print('random sets with positive excess but not passive:', positive_but_active)
print(f'film thickness (nm): {thickness*1e9:.1f}; silicon index: {n_si}')
print(f'lowered: most negative Im eps: {worst_loss:.5f}')
print(f'  found at (1/cm): {w_gain:.0f}')
print(f'film absorptance there: {gain_film:.3e}')
print(f'thin-film formula there: {thin_formula:.3e}')
print(f'film absorptance at 500/cm: {peak_film:.3e}')
print(f'electronic shift of eps_inf at crossover, {gap_eV} eV gap: {electronic:.2e}')
print(f'wafer: doping (1/cm3) {doping/1e6:.0e}, thickness (mm) {wafer*1e3:.1f}')
print(f'wafer: mobility (cm2/Vs) {mobility*1e4:.0f}, mass (m_e) {mass/const.m_e:.2f}')
print(f'wafer free-carrier absorptance, one pass: {carrier_loss:.2e}')
print('transverse dampings at 400 K (1/cm):', row(gT_hot, 2))
print(f'lowered, 400 K: gain above (1/cm): {hot_crossings[0]:.1f}')
print(f'two-phonon cutoff, twice top longitudinal (1/cm): {2*wL[-1]:.1f}')
print('no test failed')
```

Output:

```
eps_inf, static permittivity: 4.0 16.0
transverse frequencies (1/cm): 250.0 350.0 500.0
transverse dampings (1/cm): 15.0 30.0 50.0
Lorentz permittivity steps: 5.0 5.0 2.0
longitudinal frequencies (1/cm): 278.750 432.780 725.314
longitudinal dampings, reference (1/cm): 18.084 37.644 39.273
sum of transverse dampings (1/cm): 95.000
reference: sum of longitudinal dampings (1/cm): 95.000
reference: w*Im eps at w = 1e6/cm (1/cm): 0.000
reference: (2/pi) int Re(eps-eps_inf) dw (1/cm): 0.000
reference: impulse response at t=0+ (1/cm): -0.000
raised: sum of longitudinal dampings (1/cm): 100.000
raised: w*Im eps at w = 1e6/cm (1/cm): 20.000
raised: (2/pi) int Re(eps-eps_inf) dw (1/cm): 20.000
raised: impulse response at t=0+ (1/cm): 20.000
lowered: sum of longitudinal dampings (1/cm): 90.000
lowered: w*Im eps at w = 1e6/cm (1/cm): -20.000
lowered: (2/pi) int Re(eps-eps_inf) dw (1/cm): -20.000
lowered: impulse response at t=0+ (1/cm): -20.000
int w Im eps dw, reference, to 1e5/cm (1/cm^2): 2.2379e+06
(pi/2) sum of strengths (1/cm^2): 2.2384e+06
raised: growth of that integral per cutoff (1/cm): 20.003
phase coefficient B (1/cm^3): 1.2016e+07
change of top longitudinal damping (1/cm): 5.0
lowered: gain above (1/cm): 1613.4
lowered: gain above (meV): 200.0
lowered: estimate sqrt(B/deficit) (1/cm): 1550.2
deficit 0.05/cm: crossover, estimate (1/cm): 15508.3 15502.0
deficit allowed by data to 2000/cm (1/cm): 3.161
  same, estimate B/cutoff^2 (1/cm): 3.004
deficit allowed by data to 8000/cm (1/cm): 0.188
  same, estimate B/cutoff^2 (1/cm): 0.188
one mode 500/650 per cm: largest passive gL/gT: 1.690
random sets, passive sets: 2000 756
random sets with positive excess but not passive: 194
film thickness (nm): 5.0; silicon index: 3.42
lowered: most negative Im eps: -0.00501
  found at (1/cm): 2706
film absorptance there: -8.728e-06
thin-film formula there: -8.726e-06
film absorptance at 500/cm: 6.526e-03
electronic shift of eps_inf at crossover, 6.0 eV gap: 3.33e-03
wafer: doping (1/cm3) 1e+15, thickness (mm) 0.5
wafer: mobility (cm2/Vs) 1400, mass (m_e) 0.26
wafer free-carrier absorptance, one pass: 1.11e-04
transverse dampings at 400 K (1/cm): 19.75 39.05 63.65
lowered, 400 K: gain above (1/cm): 1814.6
two-phonon cutoff, twice top longitudinal (1/cm): 1450.6
no test failed
```
